# Solving the radial Hartree--Fock equation with exchange as a fixed source: verification in Python

```python
"""Inhomogeneous radial equation (h-eps)P = X, norm N(eps) and its roots.
Tested: Numerov direct solves against spectral sums (Lobatto grid), N', concavity of
N^(-1/2), gap bound, monotone Newton, root count (doubled matrix), root choice for
N 2s-up against Gaussian-basis UHF, fixed points, and the missing pole in hydrogen."""
import numpy as np
from scipy.special import roots_jacobi, eval_legendre, eval_genlaguerre, j1
from scipy.linalg import solve_banded, eigh
from scipy.interpolate import BarycentricInterpolator
from scipy.optimize import minimize_scalar
from scipy.integrate import quad
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, lib
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
EV = pc['Hartree energy in eV'][0]; ANG = pc['Bohr radius'][0]*1e10

# ---- mapped Gauss-Lobatto grid; vectors are u_i = sqrt(weight_i) P(r_i)
n, L, R, Z = 140, 2.0, 60.0, 7.0
x = np.r_[-1.0, roots_jacobi(n-1, 1, 1)[0], 1.0]
Pn = eval_legendre(n, x); w = 2/(n*(n+1)*Pn**2)
D = (Pn[:, None]/Pn[None, :])/(x[:, None]-x[None, :]+np.eye(n+1))
np.fill_diagonal(D, 0.0); D[0, 0] = -n*(n+1)/4; D[n, n] = n*(n+1)/4
a = 2*L/R; drdx = L*(2+a)/(1-x+a)**2
r = (L*(1+x)/(1-x+a))[1:-1]; s = np.sqrt(w*drdx)[1:-1]
T = (0.5*D.T@((w/drdx)[:, None]*D))[1:-1, 1:-1]/np.outer(s, s)
# kernels r<^k/r>^(k+1) from the radial Poisson equation
C = [(2*k+1)*np.linalg.inv(2*T+np.diag(k*(k+1)/r**2))/np.outer(r*s, r*s)
     + np.outer(r**k, r**k)/R**(2*k+1) for k in range(3)]
def states(H):
    e, v = eigh(H); return e, v*np.sign(v[5])

# ---- spherical UHF for N 4S
hs = T-np.diag(Z/r); hp = hs+np.diag(1/r**2)
scr = np.diag((Z-1)*(1-np.exp(-2*r))/r)
Fa, Fp, Fb = hs+scr, hp+scr, hs+scr
for it in range(150):
    ea, va = states(Fa); ep, vp = states(Fp); eb, vb = states(Fb)
    new = [va[:, :2]@va[:, :2].T, np.outer(vp[:, 0], vp[:, 0]), vb[:, :2]@vb[:, :2].T]
    if it == 0: Dm = new
    change = max(abs(p-q).max() for p, q in zip(new, Dm))
    Dm = [0.5*(p+q) for p, q in zip(new, Dm)]
    Da, Dp, Db = Dm
    vH = C[0]@(np.diag(Da)+np.diag(Db)+3*np.diag(Dp))
    Fa = hs+np.diag(vH)-C[0]*Da-C[1]*Dp
    Fp = hp+np.diag(vH)-C[1]*Da/3-(C[0]+0.4*C[2])*Dp
    Fb = hs+np.diag(vH)-C[0]*Db
assert change < 1e-6
E = 0.5*(np.sum(Da*(hs+Fa))+3*np.sum(Dp*(hp+Fp))+np.sum(Db*(hs+Fb)))
bas = [[0, [0.04*2.0**k, 1.0]] for k in range(26)]+[[1, [0.03*2.0**k, 1.0]] for k in range(16)]
mf = scf.UHF(gto.M(atom='N 0 0 0', basis={'N': bas}, spin=3, verbose=0))
mf.chkfile = None; mf.conv_tol = 1e-9; Eg = mf.kernel(); eg = mf.mo_energy[0]
assert abs(E-Eg) < 1e-4 and np.allclose([ea[0], ea[1], ep[0]], eg[:3], atol=1e-4)
print(f"1 Eh = {EV:.6f} eV, 1 bohr = {ANG:.6f} A; Z=7, box {R:.0f} bohr = {R*ANG:.2f} A")
print(f"UHF energy: grid {E:.6f} Eh, Gaussian (26s16p) {Eg:.6f} Eh")
print(f"eps up 1s,2s,2p grid: {ea[0]:.6f} {ea[1]:.6f} {ep[0]:.6f} Eh")
print(f"eps 2s up: Gaussian {eg[1]:.6f} Eh; grid {ea[1]*EV:.4f} eV")

# ---- split into local h and source X = K' P_2s
u1, u2, up = va[:, 0], va[:, 1], vp[:, 0]
V = -Z/r+vH-C[0]@u2**2; h = T+np.diag(V)
K1 = C[0]*np.outer(u1, u1); K2 = C[1]*np.outer(up, up); K = K1+K2
X = K@u2; e, phi = states(h); c = phi.T@X
print(f"G0(1s,2s) = {u2@K1@u2:.6f} Eh, G1(2s,2p) = {u2@K2@u2:.6f} Eh")
print(f"<2s|h|2s> = {u2@h@u2:.6f} Eh, <phi_2|P_2s> = {phi[:, 1]@u2:.6f}")
def spectral(c, e):
    return lambda eps: (np.sum(c**2/(e-eps)**2), 2*np.sum(c**2/(e-eps)**3))

# ---- Numerov on the logarithmic grid (l = 0)
M = 6000; t = np.linspace(np.log(1e-6), np.log(R), M); dt = t[1]-t[0]; rf = np.exp(t)
print(f"Numerov grid: {M} points, r_min 1e-6 bohr, step {dt:.6f}; Lobatto order {n}")
xf = np.clip((rf*(1+a)-L)/(rf+L), -1, 1)
fine = lambda v, v0, v1: BarycentricInterpolator(x, np.r_[v0, v, v1])(xf)
dot = lambda p, q: dt*np.sum(p*q*rf)
def numerov(eps, src, rV, z):
    f = 1-dt**2*(0.25+2*rf*rV-2*rf**2*eps)/12
    g = np.exp(-dt/2)*(1-z*rf[0])/(1-z*rf[1])      # P ~ r(1 - z r)
    ab = np.array([f[1:-1], (10*f-12)[1:-1], f[1:-1]]); ab[1, 0] += g*f[0]
    q = -2*rf**1.5*src
    y = solve_banded((1, 1), ab, dt**2/12*(q[2:]+10*q[1:-1]+q[:-2]))
    return np.sqrt(rf)*np.r_[g*y[0], y, 0.0]
rVf = fine(r*V, -Z, -1.0); Xf = fine(X/s, 0, 0); Pold = fine(u2/s, 0, 0)
solve = lambda eps, src: numerov(eps, src, rVf, Z)
def direct(src):
    def f(eps):
        P = solve(eps, src); return dot(P, P), 2*dot(P, solve(eps, P))
    return f
en, cn = [], []
for k in range(5):                                  # inverse iteration
    sh = e[k]+1e-4; P = rf*np.exp(-rf/2)
    for _ in range(8):
        Q = P/np.sqrt(dot(P, P)); P = solve(sh, Q)
    en.append(sh+dot(P, Q)/dot(P, P)); cn.append(np.sign(Q[0])*dot(Q, Xf))
    print(f"k={k+1}: e = {en[k]:.6f} Eh = {en[k]*EV:.4f} eV, c = {cn[k]:+.6f} Eh")
en, cn = np.array(en), np.array(cn)
assert np.allclose(en, e[:5], atol=1e-6) and np.allclose(cn, c[:5], atol=1e-6)
Nd, Ns = direct(Xf), spectral(c, e); psi = lambda z: Nd(z)[0]**-0.5
pts = [e[0]-2.0]+[e[k]+f*(e[k+1]-e[k]) for k in range(3) for f in (0.2, 0.5, 0.8)]
for z in pts:
    d = 1e-2*abs(e-z).min(); N0, N1 = Nd(z)
    assert abs(N0/Ns(z)[0]-1) < 1e-5                                   # resolvent sum
    assert abs((Nd(z+d)[0]-Nd(z-d)[0])/(2*d)-N1) < 1e-3*N0/abs(e-z).min()  # O(d^2)
    assert psi(z+5*d)+psi(z-5*d)-2*psi(z) < 1e-9                       # concavity
lamk = []
for k in range(3):
    m = minimize_scalar(lambda z: -psi(z), bounds=(en[k]+1e-4, en[k+1]-1e-4),
                        method='bounded', options={'xatol': 1e-8})
    bound = (abs(cn[k])**(2/3)+abs(cn[k+1])**(2/3))**3/(en[k+1]-en[k])**2
    assert bound <= m.fun**-2; lamk.append(-m.fun)
    print(f"gap {k+1}: min N {m.fun**-2:.5f} at {m.x:.5f} Eh, bound {bound:.5f}, lambda_k {-m.fun:.4f}")

def newton(NdN, e, c, k, side):
    """root below (side=-1) or above (+1) pole k, or None"""
    lo, hi = ((e[k-1] if k else -np.inf), e[k]) if side < 0 else (e[k], e[k+1])
    z = e[k]+side*abs(c[k]); seq = [z]
    for _ in range(100):
        if not lo < z < hi: return None, seq
        N0, N1 = NdN(z)
        if side*N1 >= 0: return None, seq
        step = 2*N0*(1-np.sqrt(N0))/N1
        assert side*step > -1e-7                    # monotone, away from the pole
        z += step; seq.append(z)
        if abs(step) < 1e-9: return z, seq
    raise RuntimeError("no convergence")

keep = e < 2000; ek, I = np.diag(e[keep]), np.eye(keep.sum())
for lam in (1.0, 0.2):
    ev = np.linalg.eigvals(np.block([[ek, -I], [-lam**2*np.outer(c[keep], c[keep]), ek]]))
    real = np.sort(ev[abs(ev.imag) < 1e-7].real)
    found = []
    for k, side in [(0, -1), (0, 1), (1, -1), (1, 1), (2, -1), (2, 1), (3, -1)]:
        z, seq = newton(direct(lam*Xf), en, lam*cn, k, side)
        if lam == 1.0 and (k, side) == (1, -1): seq2 = seq
        if z is not None: found.append((z, k, side))
    roots = np.array([f[0] for f in found]); ref = real[real < e[3]]
    assert len(roots) == len(ref) == 1+2*sum(lam < q for q in lamk)
    assert np.allclose(roots, ref, atol=1e-5)
    print(f"lambda = {lam}: roots below e_4: {len(roots)}; below 0 in the box: {(real < 0).sum()}")
    ov, fun = [], []
    for z, k, side in found:
        P = solve(z, lam*Xf); sg = np.sign(P[abs(P) > 1e-5])
        ov.append(dot(P, Pold)); fun.append(z-dot(P, lam*Xf))
        ud = phi@(lam*c/(e-z))
        assert abs(ud@h@ud-2*lam*X@ud-fun[-1]) < 1e-5   # E[P] = eps - <X|P>
        print(f" {'below' if side < 0 else 'above'} e_{k+1}: {z:.6f} Eh {z*EV:.3f} eV, ovl {ov[-1]:+.4f},"
              f" nodes {int((sg[1:] != sg[:-1]).sum())}, P'(0) sign {sg[0]:+.0f},"
              f" <r> {dot(P, rf*P)*ANG:.3f} A, E[P] {fun[-1]:.4f} Eh")
    assert np.argmin(fun) == 0
    if lam == 1.0:
        best = found[int(np.argmax(ov))]
        assert best[1:] == (1, -1) and abs(best[0]-eg[1]) < 1e-4 and abs(max(ov)-1) < 1e-5
print("Newton below e_2 (Eh): "+" ".join(f"{z:.7f}" for z in seq2))

# ---- outer iteration with frozen V, started from phi_2
for lam, side in ((1.0, -1), (0.2, -1), (0.2, 1)):
    u = phi[:, 1].copy()
    for it in range(1, 101):
        cc = lam*phi.T@(K@u); z = newton(spectral(cc, e), e, cc, 1, side)[0]
        un = -side*phi@(cc/(e-z)); dif = np.linalg.norm(un-u); u = un
        if dif < 1e-8: break
    ref = eigh(h+side*lam*K, eigvals_only=True)[1]
    assert abs(z-ref) < 1e-6
    print(f"fixed point lambda={lam}, side {side:+d}: {z:.6f} Eh in {it} steps; "
          f"level 2 of h{side*lam:+.1f}K': {ref:.6f} Eh")

# ---- hydrogen, X = r exp(-beta r), beta = 1/3: no pole at e_3
b = 1/3
cH = lambda m: 4*m**-1.5*(b-1)*(b-1/m)**(m-2)/(b+1/m)**(m+2)
for m in range(1, 7):
    f = lambda y: 2*m**-2.5*y*y*np.exp(-y/m-b*y)*eval_genlaguerre(m-1, 1, 2*y/m)
    assert abs(quad(f, 0, 200, limit=400)[0]-cH(m)) < 1e-8
print("H, beta=1/3, c_1..c_5 (Eh): "+" ".join(f"{cH(m)+0.0:.5f}" for m in range(1, 6)))
lim = 4*(b-1)*b**-4*np.exp(-2/b)
q0 = quad(lambda y: np.sqrt(2*y)*j1(np.sqrt(8*y))*y*np.exp(-b*y), 0, 200, limit=400)[0]
assert abs(q0-lim) < 1e-7 and abs(400**1.5*cH(400)/lim-1) < 1e-3
print(f"n^1.5 c_n: n=10 {10**1.5*cH(10):.5f}, n=40 {40**1.5*cH(40):.5f}, limit {lim:.5f}; A = {lim**2:.5f}")
def NH(z):
    P = numerov(z, rf*np.exp(-b*rf), -np.ones(M), 1.0); return dot(P, P)
d = 1e-4; strength = d*d*(NH(-1/8+d)+NH(-1/8-d))/2
assert abs(strength/cH(2)**2-1) < 1e-4
eh, ph = states(T-np.diag(1/r)); XH = s*r*np.exp(-b*r); ch = ph.T@XH
o = np.arange(len(eh)) != 2; Prest = ph[:, o]@(ch[o]/(eh[o]-eh[2]))
N3 = (NH(-1/18+d)+NH(-1/18-d))/2
assert abs(N3/(Prest@Prest)-1) < 1e-4
print(f"H: d^2 N at e_2 +- 1e-4 Eh = {strength:.5f}, c_2^2 = {cH(2)**2:.5f} Eh^2; N(e_3) = {N3:.3f}")
lam = 0.02; amp = np.sqrt(1-lam**2*N3)
for sg in (1, -1):
    P = lam*Prest+sg*amp*ph[:, 2]
    assert np.linalg.norm(T@P-P/r+P/18-lam*XH) < 1e-6 and abs(P@P-1) < 1e-4
print(f"H, lambda={lam}: N(e_3) = {lam**2*N3:.5f}, free amplitude +-{amp:.5f}, e_3 = {-EV/18:.4f} eV")
print("ALL CHECKS PASSED")
```

Printed output:

```
1 Eh = 27.211386 eV, 1 bohr = 0.529177 A; Z=7, box 60 bohr = 31.75 A
UHF energy: grid -54.404548 Eh, Gaussian (26s16p) -54.404548 Eh
eps up 1s,2s,2p grid: -15.670672 -1.162965 -0.570923 Eh
eps 2s up: Gaussian -1.162965 Eh; grid -31.6459 eV
G0(1s,2s) = 0.070077 Eh, G1(2s,2p) = 0.417987 Eh
<2s|h|2s> = -0.674901 Eh, <phi_2|P_2s> = 0.991013
Numerov grid: 6000 points, r_min 1e-6 bohr, step 0.002985; Lobatto order 140
k=1: e = -12.449749 Eh = -338.7749 eV, c = +0.303189 Eh
k=2: e = -0.686178 Eh = -18.6718 eV, c = +0.472503 Eh
k=3: e = -0.129383 Eh = -3.5207 eV, c = +0.069717 Eh
k=4: e = -0.056427 Eh = -1.5355 eV, c = +0.035546 Eh
k=5: e = -0.031558 Eh = -0.8587 eV, c = +0.022626 Eh
gap 1: min N 0.00929 at -7.53844 Eh, bound 0.00856, lambda_k 10.3765
gap 2: min N 1.64529 at -0.25652 Eh, bound 1.50751, lambda_k 0.7796
gap 3: min N 5.25595 at -0.08552 Eh, bound 4.01475, lambda_k 0.4362
lambda = 1.0: roots below e_4: 3; below 0 in the box: 3
 below e_1: -12.753214 Eh -347.033 eV, ovl +0.0140, nodes 1, P'(0) sign +1, <r> 0.125 A, E[P] -13.0793 Eh
 above e_1: -12.146254 Eh -330.516 eV, ovl +0.0698, nodes 0, P'(0) sign -1, <r> 0.135 A, E[P] -11.8677 Eh
 below e_2: -1.162965 Eh -31.646 eV, ovl +1.0000, nodes 1, P'(0) sign +1, <r> 0.683 A, E[P] -1.6510 Eh
lambda = 0.2: roots below e_4: 7; below 0 in the box: 11
 below e_1: -12.510389 Eh -340.425 eV, ovl -0.0185, nodes 1, P'(0) sign +1, <r> 0.128 A, E[P] -12.5720 Eh
 above e_1: -12.389109 Eh -337.125 eV, ovl +0.0353, nodes 0, P'(0) sign -1, <r> 0.130 A, E[P] -12.3294 Eh
 below e_2: -0.780745 Eh -21.245 eV, ovl +0.9953, nodes 1, P'(0) sign +1, <r> 0.743 A, E[P] -0.8764 Eh
 above e_2: -0.591566 Eh -16.097 eV, ovl -0.9835, nodes 1, P'(0) sign -1, <r> 0.805 A, E[P] -0.4987 Eh
 below e_3: -0.143665 Eh -3.909 eV, ovl -0.0948, nodes 2, P'(0) sign +1, <r> 2.841 A, E[P] -0.1439 Eh
 above e_3: -0.115029 Eh -3.130 eV, ovl -0.2149, nodes 2, P'(0) sign -1, <r> 3.412 A, E[P] -0.0895 Eh
 below e_4: -0.063990 Eh -1.741 eV, ovl -0.1187, nodes 3, P'(0) sign +1, <r> 6.217 A, E[P] -0.0574 Eh
Newton below e_2 (Eh): -1.1586804 -1.1629647 -1.1629651 -1.1629651
fixed point lambda=1.0, side -1: -1.162965 Eh in 15 steps; level 2 of h-1.0K': -1.162965 Eh
fixed point lambda=0.2, side -1: -0.779116 Eh in 6 steps; level 2 of h-0.2K': -0.779116 Eh
fixed point lambda=0.2, side +1: -0.595224 Eh in 6 steps; level 2 of h+0.2K': -0.595224 Eh
H, beta=1/3, c_1..c_5 (Eh): 1.68750 -1.95501 0.00000 -0.05875 -0.04606
n^1.5 c_n: n=10 -0.53446, n=40 -0.53541, limit -0.53541; A = 0.28666
H: d^2 N at e_2 +- 1e-4 Eh = 3.82206, c_2^2 = 3.82206 Eh^2; N(e_3) = 820.130
H, lambda=0.02: N(e_3) = 0.32805, free amplitude +-0.81972, e_3 = -1.5117 eV
ALL CHECKS PASSED
```
